\section*{Placzek's Polarizability Theory of Vibrational Raman Scattering}

\section{From two photons to one tensor}

\textbf{Q.} Raman spectra are discussed as if a molecule had a polarizability that swings with its vibration. But scattering is a quantum process with two photons. Where does a polarizability come from?

\textbf{A.} From second-order perturbation theory. Let a molecule go from state $i$ to state $f$ while a photon of frequency $\omega$ and real polarization $\mathbf e$ is replaced by one of frequency $\omega_s$ and real polarization $\mathbf e_s$. Energy conservation reads
\begin{equation}
E_i+\hbar\omega=E_f+\hbar\omega_s .
\label{energy}
\end{equation}
The wavelength is long compared with the molecule, so the coupling is $-\boldsymbol\mu\cdot\mathbf E$, with $\boldsymbol\mu$ the dipole operator. In Gaussian units and a box of volume $V$, absorption contributes the field element $i\sqrt{2\pi\hbar\omega/V}\,\mathbf e$ and emission $-i\sqrt{2\pi\hbar\omega_s/V}\,\mathbf e_s$. Their phases multiply to $+1$, as do the two minus signs of the coupling.

There are two time orders. If absorption comes first, the energy denominator, initial minus intermediate, is $E_i+\hbar\omega-E_r$. If emission comes first, both photons are present in the intermediate state, and the denominator is
\[
E_i-E_r-\hbar\omega_s=E_f-E_r-\hbar\omega
\]
by (\ref{energy}). Taking a minus sign out of both gives
\begin{align}
M&=-\frac{2\pi\hbar\sqrt{\omega\omega_s}}{V}\sum_{\rho\sigma}e_{s\rho}\,\alpha^{fi}_{\rho\sigma}\,e_\sigma,\\
\alpha^{fi}_{\rho\sigma}&=\sum_r\left[\frac{\langle f|\mu_\rho|r\rangle\langle r|\mu_\sigma|i\rangle}{E_r-E_i-\hbar\omega}
+\frac{\langle f|\mu_\sigma|r\rangle\langle r|\mu_\rho|i\rangle}{E_r-E_f+\hbar\omega}\right].
\label{khd}
\end{align}

\textbf{Q.} And the cross section?

\textbf{A.} The golden rule gives the rate $(2\pi/\hbar)|M|^2$ times the density of final photon states, $V\omega_s^2\,d\Omega/(8\pi^3\hbar c^3)$, where $d\Omega$ is the solid angle. Division by the incident flux $c/V$ gives
\begin{equation}
\frac{d\sigma}{d\Omega}
=\frac{2\pi}{\hbar}\,\frac{4\pi^2\hbar^2\omega\omega_s}{V^2}\,
\frac{V\omega_s^2}{8\pi^3\hbar c^3}\,\frac{V}{c}\,|\mathbf e_s\cdot\alpha^{fi}\cdot\mathbf e|^2
=\frac{\omega\omega_s^3}{c^4}\,|\mathbf e_s\cdot\alpha^{fi}\cdot\mathbf e|^2 .
\label{cross}
\end{equation}
This counts photons. For scattered power, each photon carries $\hbar\omega_s$ instead of $\hbar\omega$, and the prefactor becomes $\omega_s^4/c^4$. For a free electron, $\alpha=-e^2/(m\omega^2)$ and $\omega_s=\omega$, so the factors $\omega^4$ cancel and (\ref{cross}) becomes $(e^2/mc^2)^2|\mathbf e_s\cdot\mathbf e|^2$, the Thomson cross section.

\section{Removing the excited vibrational levels}

\textbf{Q.} The sum (\ref{khd}) runs over every vibrational level of every excited electronic state. A polarizability at fixed nuclei knows nothing of those levels.

\textbf{A.} They can be removed when the light is far from electronic resonance. Assume Born--Oppenheimer states and a nondegenerate electronic ground state $g$. Take one mode with mass-weighted coordinate $Q$, so that its kinetic energy is $T=-(\hbar^2/2)\,\partial^2/\partial Q^2$. The ground and excited potentials are $V_g(Q)$ and $V_e(Q)$, with difference $D_e=V_e-V_g$, and $\mu^e_\sigma(Q)$ is the electronic transition dipole. From here $|i\rangle$ and $|f\rangle$ denote vibrational states of $g$. The first term of (\ref{khd}) needs $(H_e-E_i-\hbar\omega)^{-1}\mu^e_\sigma|i\rangle$ with $H_e=T+V_e$.

Try the function $F=\mu^e_\sigma/(D_e-\hbar\omega)$. Since $T|i\rangle=(E_i-V_g)|i\rangle$,
\begin{align}
(H_e-E_i-\hbar\omega)F|i\rangle
&=FT|i\rangle+[T,F]|i\rangle+(V_e-E_i-\hbar\omega)F|i\rangle\nonumber\\
&=(D_e-\hbar\omega)F|i\rangle+[T,F]|i\rangle\nonumber\\
&=\mu^e_\sigma|i\rangle+[T,F]|i\rangle .
\end{align}
Applying the inverse operator and rearranging,
\begin{equation}
(H_e-E_i-\hbar\omega)^{-1}\mu^e_\sigma|i\rangle
=F|i\rangle-(H_e-E_i-\hbar\omega)^{-1}[T,F]|i\rangle .
\label{identity}
\end{equation}

\textbf{Q.} You have moved the difficulty into the last term. Why may it be dropped? The Raman signal is itself a small change of the polarizability.

\textbf{A.} It has to be compared with that small change. The commutator is $[T,F]=-(\hbar^2/2)(F''+2F'\partial_Q)$. Let $Q_0$ be the vibrational amplitude and $\omega_0$ the vibrational frequency. For low levels $\hbar^2\partial_Q$ is of order $\hbar\omega_0Q_0$, so the leading correction is of order
\[
\frac{\hbar\omega_0}{D_e-\hbar\omega}\,F'Q_0 .
\]
The Raman amplitude comes from the change $F'Q_0$. The error relative to it is therefore about one vibrational quantum divided by the electronic detuning. It can be larger if contributions to the Raman amplitude nearly cancel.

In the second time order the same identity is applied to the final state, with $\mu^e_\sigma/(D_e+\hbar\omega)$ in place of $F$. To leading order what remains is $\langle f|\alpha_{\rho\sigma}(Q)|i\rangle$ with
\begin{align}
\alpha_{\rho\sigma}(Q)&=\sum_e\mu^e_\rho\mu^e_\sigma\left[\frac1{D_e-\hbar\omega}+\frac1{D_e+\hbar\omega}\right]\nonumber\\
&=\sum_e\frac{2D_e\,\mu^e_\rho\mu^e_\sigma}{D_e^2-\hbar^2\omega^2}.
\label{alpha}
\end{align}
This is the electronic polarizability with the nuclei held at $Q$. Without a magnetic field and with spin--orbit coupling neglected, the electronic functions can be chosen real, so the tensor is real and symmetric.

The estimate can be tested. In a model with two excited states, the full sum (\ref{khd}) was compared with the derivative of (\ref{alpha}) times the vibrational matrix element. Tensors are measured by the root of the sum of their squared components, and all percentages are relative to the fixed-nuclei amplitude. With the lower electronic gap at 100 vibrational quanta and the photon energy at 40.3 quanta, the difference is 1.07\%. With both gaps and the photon energy doubled and the vibrational quantum unchanged, it is 0.55\%. The antisymmetric part of the full amplitude falls likewise, from 0.33\% to 0.17\%.

\textbf{Q.} The sum over $r$ also includes vibrational levels of the ground electronic state. Those are not far away in energy at all.

\textbf{A.} They cancel in a fundamental $v\to v+1$ if the orientation is held fixed, the mode is harmonic and the permanent dipole is linear, $\mu_\rho=m_\rho+m'_\rho Q$. (Rotational energies in the denominators leave a small remainder proportional to the rotational constant.) Two factors $m$ cannot change $v$, and two factors $Q$ change it by $0$ or $\pm2$. One factor of each is needed, and the intermediate level is $v$ or $v+1$. With $q=\langle v+1|Q|v\rangle$, the four terms, absorption first and then emission first, are
\begin{equation}
\frac{m_\rho m'_\sigma q}{\hbar\omega_0-\hbar\omega}+\frac{m'_\rho m_\sigma q}{-\hbar\omega}
+\frac{m'_\rho m_\sigma q}{\hbar\omega}+\frac{m_\rho m'_\sigma q}{\hbar\omega-\hbar\omega_0}=0 .
\end{equation}
A dipole with both a slope and a curvature in $Q$ would in general spoil this cancellation, through products of the two.

\section{The vibrational factor}

\textbf{Q.} So the molecule has a function $\alpha(Q)$. What makes one quantum of vibration appear?

\textbf{A.} Expand about equilibrium, $\alpha(Q)=\alpha_0+\alpha'Q+\dots$, where the prime denotes $d/dQ$ at $Q=0$. The constant gives $\alpha_0\langle f|i\rangle$, which vanishes for $f\ne i$; it produces Rayleigh scattering. With the ladder operators $b$ and $b^\dagger$ of the harmonic mode,
\begin{equation}
Q=\sqrt{\frac{\hbar}{2\omega_0}}\,(b+b^\dagger),\qquad
|\langle v+1|Q|v\rangle|^2=\frac{\hbar}{2\omega_0}(v+1).
\end{equation}
A quadratic term in $\alpha$ would not contribute to this transition, because $Q^2$ changes $v$ by an even number. The first correction from the expansion is cubic.

All Stokes transitions $v\to v+1$ of a harmonic mode have the same frequency, $\omega_s=\omega-\omega_0$, so they add in one line. Put $x=e^{-\hbar\omega_0/kT}$; the populations are $(1-x)x^v$. Differentiating $\sum_v x^{v+1}=x/(1-x)$ gives $\sum_v(v+1)x^v=1/(1-x)^2$, hence
\begin{equation}
\langle v+1\rangle=\frac{1-x}{(1-x)^2}=\frac1{1-e^{-\hbar\omega_0/kT}} .
\end{equation}
This tends to 1 when $kT\ll\hbar\omega_0$: zero-point motion is enough for Stokes scattering.

\section{Tumbling molecules}

\textbf{Q.} A gas molecule rotates quantum mechanically. Averaging over classical orientations looks like an approximation too many.

\textbf{A.} It follows from summing over the rotational lines, provided the small variation of $\omega_s$ across them is neglected. A laboratory component $\alpha'_{ab}$ is a real function of the orientation. For an initial rotational state $R$, completeness of the final states gives
\begin{equation}
\sum_{R'}|\langle R'|\alpha'_{ab}|R\rangle|^2=\langle R|(\alpha'_{ab})^2|R\rangle .
\end{equation}
Now average over the $2J+1$ equally populated values of $M$. A rotor function is $\sum_Kc_K\sqrt{(2J+1)/8\pi^2}\,D^{J*}_{MK}$ with $\sum_K|c_K|^2=1$. The matrix $D^J$ is unitary, so $\sum_MD^{J*}_{MK}D^J_{MK'}=\delta_{KK'}$, and the density of orientations is
\begin{equation}
\frac1{2J+1}\,\frac{2J+1}{8\pi^2}\sum_K|c_K|^2=\frac1{8\pi^2}.
\end{equation}
It is uniform even for a single $J$. No high-temperature limit is needed.

\textbf{Q.} Then you must average products of two tensor components over all rotations. How many independent numbers does that take?

\textbf{A.} Two. Write $\beta$ for a real symmetric tensor, later $\alpha'$, and $T_{ijkl}=\langle\beta_{ij}\beta_{kl}\rangle$ for the average, which no rotation can change. Half turns about the axes remove every component in which $x$, $y$ or $z$ occurs an odd number of times. Quarter turns make the axes equivalent. That leaves the types $T_{xxxx}$, $T_{xxyy}$, $T_{xyxy}$ and $T_{xyyx}$. Evaluating $T_{xxxx}$ along the rotated direction $(\hat x+\hat y)/\sqrt2$ gives
\[
T_{xxxx}=\tfrac14\left[2T_{xxxx}+2(T_{xxyy}+T_{xyxy}+T_{xyyx})\right],
\]
so $T_{xxxx}=T_{xxyy}+T_{xyxy}+T_{xyyx}$. Three numbers remain. Since $\beta_{kl}=\beta_{lk}$, the last two are equal, and
\begin{equation}
\langle\beta_{ij}\beta_{kl}\rangle=A\,\delta_{ij}\delta_{kl}+B(\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}).
\label{iso}
\end{equation}

Two rotational invariants fix $A$ and $B$. Define
\begin{equation}
a=\tfrac13\operatorname{tr}\beta,\qquad
\gamma^2=\tfrac12\left[3\operatorname{tr}\beta^2-(\operatorname{tr}\beta)^2\right].
\label{inv}
\end{equation}
In principal axes $\gamma^2=\frac12[(\beta_1-\beta_2)^2+(\beta_2-\beta_3)^2+(\beta_3-\beta_1)^2]$, so it is nonnegative and measures anisotropy. The definition also gives $\operatorname{tr}\beta^2=3a^2+\frac23\gamma^2$. Set $i=j$, $k=l$ in (\ref{iso}) and sum; then set $i=k$, $j=l$ and sum:
\begin{align}
9A+6B&=9a^2,\\
3A+12B&=3a^2+\tfrac23\gamma^2 .
\end{align}
The first line gives $A=a^2-\frac23B$. The second becomes $10B=\frac23\gamma^2$, and therefore
\begin{equation}
B=\frac{\gamma^2}{15},\qquad A=a^2-\frac{2\gamma^2}{45}.
\end{equation}

\section{Activity and depolarization}

\textbf{Q.} What would a detector see?

\textbf{A.} Let the incident light be polarized along $z$ and travel along $y$, and observe along $x$. The analyzer can pass $z$, parallel to the incident polarization, or $y$, perpendicular to it. With $\beta=\alpha'$, whose invariants are called $a'$ and $\gamma'^2$,
\begin{align}
\langle(\alpha'_{zz})^2\rangle&=A+2B=\frac{45a'^2+4\gamma'^2}{45},\label{par}\\
\langle(\alpha'_{yz})^2\rangle&=B=\frac{3\gamma'^2}{45}.\label{perp}
\end{align}
Without an analyzer the two intensities add, and the numerator is the Raman activity
\begin{equation}
S=45a'^2+7\gamma'^2 .
\end{equation}
Together with (\ref{cross}) and the vibrational factor,
\begin{equation}
\frac{d\sigma}{d\Omega}=\frac{\omega\omega_s^3}{c^4}\,
\frac{\hbar}{2\omega_0\left(1-e^{-\hbar\omega_0/kT}\right)}\,\frac{S}{45}.
\label{final}
\end{equation}
The weights 45 and 7 belong to this arrangement, in which the observation direction is perpendicular to the incident polarization. For a degenerate mode the components lead to different final states, so $a'^2$ and $\gamma'^2$ are summed over them.

\textbf{Q.} The anisotropy feeds both analyzer settings. Why should their ratio have a ceiling?

\textbf{A.} Because it cannot feed the perpendicular setting without feeding the parallel one in the proportion $3:4$. The depolarization ratio is (\ref{perp}) divided by (\ref{par}),
\begin{equation}
\rho=\frac{3\gamma'^2}{45a'^2+4\gamma'^2},
\end{equation}
and its distance from $3/4$ is
\begin{equation}
\frac34-\rho=\frac{3(45a'^2+4\gamma'^2)-12\gamma'^2}{4(45a'^2+4\gamma'^2)}
=\frac{135a'^2}{4(45a'^2+4\gamma'^2)}\ge0 .
\end{equation}
For an active mode, equality holds if and only if $a'=0$. At the other end, $\rho=0$ means $\gamma'=0$: the induced dipole then stays parallel to the field in every orientation.

\textbf{Q.} Is $a'=0$ an accident or a rule?

\textbf{A.} For many modes it is a rule. Suppose a symmetry operation of the molecule turns $Q$ into $-Q$, as happens for every nondegenerate mode that is not totally symmetric. The trace of $\alpha$ does not change under the operation, so $a(Q)=a(-Q)$ and $a'=0$. If such a mode is active, its line has $\rho=3/4$. A measured $\rho$ clearly below $3/4$ therefore shows, for a nondegenerate mode within this theory, that the vibration is totally symmetric.

\textbf{Q.} Can the ceiling be broken?

\textbf{A.} For randomly oriented molecules, two ways are worked out here. The first is a different incident beam. For unpolarized light along $y$, the incident polarizations $x$ and $z$ have equal weight. Observed along $x$, the $y$ analyzer receives $2B$ and the $z$ analyzer $(A+2B)+B$, so
\begin{equation}
\rho_{\rm n}=\frac{2\gamma'^2/15}{a'^2+7\gamma'^2/45}=\frac{6\gamma'^2}{45a'^2+7\gamma'^2}\le\frac67 .
\end{equation}

The second is an antisymmetric part $t_{ij}=-t_{ji}$ of the scattering tensor. In every orientation $t_{zz}=0$, so the parallel intensity is unchanged. The average of a product $\beta_{ij}t_{kl}$ is again a combination of the three delta products. Its three full contractions are proportional to $\operatorname{tr}\beta\operatorname{tr}t$ or to $\sum_{ij}\beta_{ij}t_{ij}$, and all vanish. The cross term is therefore zero, and the perpendicular intensity gains the positive quantity $\langle t_{yz}^2\rangle$. If $a'=0$, $\rho$ then exceeds $3/4$. Near an electronic resonance the neglected term in (\ref{identity}) is no longer small, and such a part can become appreciable.

\section{A linear triatomic molecule}

\textbf{Q.} Show me one molecule in which all this can be followed.

\textbf{A.} Take the free linear molecule SiO$_2$, with its axis along $z$. The level of theory is restricted Hartree--Fock in the def2-SVPD basis, with the time-dependent Hartree--Fock polarizability at 532 nm. Electron correlation, anharmonicity and the incompleteness of the basis are left out, so the numbers illustrate the theory and are not a forecast of a measurement. The digits are kept so that the arithmetic can be followed; their convergence with the basis has not been established.

Inversion leaves the polarizability tensor unchanged but reverses the antisymmetric stretch and the bend. For these modes $\alpha(Q)=\alpha(-Q)$, so all of $\alpha'$ vanishes. The program confirms this for a displacement that mixes the two. The symmetric stretch remains. Its bond length is 1.491 \AA\ at equilibrium and its wavenumber is 1090.5 cm$^{-1}$.

\textbf{Q.} How do you get from bond lengths to $Q$?

\textbf{A.} Silicon stays at rest, and each oxygen moves outward by the change of the bond length $r$. The kinetic energy is $\frac12(2m_{\rm O})\dot r^2$, hence $Q=\sqrt{2m_{\rm O}}\,(r-r_e)$, with $r_e$ the equilibrium length. With $m_{\rm O}=15.9949$ u the root is $5.656$ u$^{1/2}$. Stretching both bonds together gives $d\alpha_{zz}/dr=8.897$ and $d\alpha_{xx}/dr=3.197$ \AA$^2$, so
\begin{align}
a'&=\frac{8.897+2(3.197)}{3(5.656)}=0.901\ \text{\AA}^2\,\text{u}^{-1/2},\\
|\gamma'|&=\frac{8.897-3.197}{5.656}=1.008\ \text{\AA}^2\,\text{u}^{-1/2}.
\end{align}
The activity is
\begin{equation}
S=36.55+7.11=43.7\ \text{\AA}^4/\text{u}=2.63\times10^{-7}\ \text{cm}^4/\text{g}.
\end{equation}
With $\gamma'^2=7.108/7=1.015$ in the same units,
\begin{equation}
\rho=\frac{3(1.015)}{36.55+4(1.015)}=0.075 .
\end{equation}
The line is strongly polarized although $|\gamma'|$ exceeds $a'$, because the weights favour the mean value: 45 against 4 in the parallel intensity. Unpolarized light would give $\rho_{\rm n}=0.14$.

\textbf{Q.} And how weak is the scattering?

\textbf{A.} The Stokes line lies at 564.76 nm. With $\omega/c=2\pi/\lambda$, the incident and scattered values are $1.1810\times10^5$ and $1.1125\times10^5$ cm$^{-1}$, and $\omega\omega_s^3/c^4=1.626\times10^{20}$ cm$^{-4}$. The wavenumber gives $\omega_0=2.054\times10^{14}$ s$^{-1}$ and $\hbar/2\omega_0=2.567\times10^{-42}$ g\,cm$^2$. At 300 K the thermal factor is 1.005. Equation (\ref{final}) yields
\begin{align}
\frac{d\sigma}{d\Omega}&=(1.626\times10^{20})(2.567\times10^{-42})(1.005)\,
\frac{2.63\times10^{-7}}{45}\nonumber\\
&=2.5\times10^{-30}\ \text{cm}^2/\text{sr}.
\end{align}

\textbf{Q.} Are your own conditions met here?

\textbf{A.} By estimate, yes: the small parameter is at most a few per cent. The lowest computed singlet excitation is at 5.66 eV and the photon energy is 2.33 eV, a detuning of 3.33 eV. The vibrational quantum is the photon energy times $1-532/564.76$, or 0.135 eV. Their ratio is 0.04. Every computed singlet state has at least this detuning, so 0.04 is the largest value the small parameter can take at this level, not the size of the correction itself. The lowest state carries no transition dipole in the linear molecule; the first with appreciable oscillator strength lies near 7.3 eV, for which the ratio is about 0.03.

The curvature of $\alpha$ does not change the fundamental of a harmonic mode, whose first correction is cubic. In a harmonic mode it produces the overtone $0\to2$, with an amplitude 0.035 of that of the fundamental, both tensors being measured by the root of the sum of their squared components. This shows the second term of the expansion to be much smaller than the first; it is not the error of the fundamental. Nor is it the overtone amplitude of the molecule: the anharmonicity of the same stretch potential adds a term $\alpha'\langle2|Q|0\rangle$ that partly cancels it and lowers the ratio to about 0.013. In the symmetric stretch alone, the rms zero-point change of each bond is 0.022 \AA. With the slopes above, and with $\alpha_{zz}=4.739$ and $\alpha_{xx}=3.307$ \AA$^3$ at equilibrium, this changes the polarizability by about 3\% in the same measure. With light tuned towards a dipole-allowed excitation, the detuning condition would fail, and (\ref{khd}) would have to be summed with its vibrational levels restored.

\section*{Table of computed values}
\begin{verbatim}
Vibronic model, energies in vibrational quanta
  relative error of Placzek amplitude, gap 100: 0.01066
  relative error of Placzek amplitude, gap 200: 0.00548
  relative antisymmetric part, gap 100: 0.00332
  relative antisymmetric part, gap 200: 0.00166
Largest rho among 200 random symmetric tensors: 0.7500
Linear SiO2 molecule, RHF and TDHF, basis def2-svpd
  number of basis functions: 70
  laser wavelength: 532 nm
  laser photon energy: 2.331 eV
  lowest singlet excitation: 5.66 eV
  oxygen mass: 15.9949 u
  bond length: 1.4907 angstrom
  symmetric-stretch wavenumber: 1090.5 cm^-1
  static alpha_zz, response: 4.5808 A^3
  static alpha_zz, finite field: 4.5810 A^3
  alpha_zz at laser frequency: 4.7389 A^3
  alpha_xx at laser frequency: 3.3067 A^3
  d alpha_zz/dr, both bonds: 8.8968 A^2
  d alpha_xx/dr, both bonds: 3.1972 A^2
  a': 0.9012 A^2 u^-1/2
  alpha_zz' - alpha_xx': 1.0077 A^2 u^-1/2
  45 a'^2: 36.5464 A^4/u
  7 gamma'^2: 7.1084 A^4/u
  Raman activity: 43.6548 A^4/u
  Raman activity: 2.6290e-07 cm^4/g
  rho, linearly polarized light: 0.0750
  rho, unpolarized light at 90 degrees: 0.1396
  rms zero-point bond change: 0.02198 angstrom
  second- to first-order amplitude ratio: 0.03460
  odd-mode to symmetric alpha slope ratio: 1.5e-06
  temperature: 300 K
  thermal factor: 1.00538
  Stokes wavelength: 564.76 nm
  parallel cross section: 2.2810e-30 cm^2/sr
  crossed cross section: 1.7112e-31 cm^2/sr
  summed cross section: 2.4521e-30 cm^2/sr
\end{verbatim}
